# Even-order superlattice satellites: their extinction and return

## Equal spacing: why the even satellites are absent

Consider a model GaAs/AlAs superlattice with 20 cation planes of each material in a period, examined by X-rays near the 004 reflection. If both materials are given the same plane spacing, one period scatters with an amplitude of 165.7 electrons at the first satellite, zero at the second and 55.7 at the third. If the spacings are then made 0.2827 nm and 0.2834 nm, a difference of 0.25 per cent, the second satellite appears: its amplitude is 17.0 electrons on the high-angle side of the main peak and 9.2 on the low-angle side. The zero, its removal by so small a change, and the inequality of the two sides all need an explanation.

### Model and conventions

The scattering vector is normal to the layers. Its length is $q=4\pi\sin\theta/\lambda$, where $\theta$ is the Bragg angle and $\lambda$ the wavelength. A plane at height $z$ with scattering amplitude $f$ contributes $f e^{iqz}$. Scattering is kinematic: each photon is scattered once, and the incident wave isn't weakened on its way through the stack.

One period holds $N_A$ planes of material A with spacing $d_A$ and amplitude $f_A$, followed by $N_B$ planes of B with spacing $d_B$ and amplitude $f_B$. The amplitudes may be complex and may depend on $q$. Each plane is placed at the centre of a slab whose thickness is the spacing of its material. The layer thicknesses and the period are therefore

$$t_A=N_Ad_A,\qquad t_B=N_Bd_B,\qquad \Lambda=t_A+t_B. \tag{1}$$

Across an interface, half a slab of A meets half a slab of B, so the distance between the two planes next to the interface is $(d_A+d_B)/2$.

This convention suits GaAs/AlAs grown along [001], where cation planes alternate with As planes and the As planes are common to both materials. Take a cation plane as the centre of each slab. An As plane then lies on the boundary between two slabs, and half of its amplitude can be given to each. A slab of GaAs has half an As plane at $+d_A/2$ and another half at $-d_A/2$ from its cation plane, so that

$$f_A=f_{\rm Ga}+\tfrac12 f_{\rm As}\left(e^{iqd_A/2}+e^{-iqd_A/2}\right)=f_{\rm Ga}+f_{\rm As}\cos\frac{qd_A}{2}. \tag{2}$$

For AlAs, replace Ga by Al and $d_A$ by $d_B$. At an interface the shared As plane receives one half from each side, so no atom is lost or counted twice. The two outer ends of a finite stack carry half an As plane each, an end effect that doesn't grow with the number of periods.

### From one period to the stack

Let $F(q)$ be the amplitude of one period. Successive periods are displaced by $\Lambda$, and each displacement multiplies the amplitude by $e^{iq\Lambda}$. For $M$ periods the geometric sum gives

$$\mathcal A_M=F\sum_{p=0}^{M-1}e^{ipq\Lambda}
=F\,\frac{e^{iMq\Lambda}-1}{e^{iq\Lambda}-1}
=F\,e^{i(M-1)q\Lambda/2}\,\frac{\sin(Mq\Lambda/2)}{\sin(q\Lambda/2)}. \tag{3}$$

The last form follows by taking $e^{iMq\Lambda/2}$ out of the numerator and $e^{iq\Lambda/2}$ out of the denominator; the factors $2i$ cancel. All periods are in phase when $q\Lambda$ is a multiple of $2\pi$:

$$q=\frac{2\pi m'}{\Lambda},\qquad m'\ \text{an integer}. \tag{4}$$

There the sum over $p$ equals $M$, and the intensity is $M^2|F|^2$.

For $N_A=N_B=N$ the mean spacing is $\Lambda/2N$. The main reflection $l$ of the mean crystal lies at $q=2\pi l/(\Lambda/2N)$, which is $m'=2Nl$. Satellites are counted from it:

$$m'=2Nl+m. \tag{5}$$

The number $m$ is the satellite order, positive on the high-angle side. Since $2Nl$ is even, $m'$ and $m$ have the same parity. The cation planes of GaAs are half a cubic lattice constant apart, so the 004 reflection has $l=2$. Near it $qd_A/2$ is close to $2\pi$, the cosine in (2) is close to $+1$, and the As planes add to the cation planes.

### The sum over one layer

Put the origin at the centre of a layer of $n$ planes with spacing $d$. The planes are at $z_j=[j-(n-1)/2]d$, with $j=0,\dots,n-1$. Their phase sum is

$$S_n=e^{-iq(n-1)d/2}\,\frac{e^{iqnd}-1}{e^{iqd}-1}
=e^{-iq(n-1)d/2}\,\frac{e^{iqnd/2}}{e^{iqd/2}}\,\frac{\sin(qnd/2)}{\sin(qd/2)}. \tag{6}$$

The exponents add to $-(n-1)/2+n/2-1/2=0$ in units of $iqd$. The phases cancel, as they must for a layer symmetric about its centre:

$$S_n=\frac{\sin(qnd/2)}{\sin(qd/2)}. \tag{7}$$

If $qd/2$ is a multiple of $\pi$, numerator and denominator both vanish. All planes are then in phase with one another, and the limit is $|S_n|=n$. This is the layer's own Bragg position.

The centres of the A and B layers are $t_A/2+t_B/2=\Lambda/2$ apart. With the origin at the centre of A,

$$F(q)=f_A\frac{\sin(qt_A/2)}{\sin(qd_A/2)}+e^{iq\Lambda/2}f_B\frac{\sin(qt_B/2)}{\sin(qd_B/2)}. \tag{8}$$

At a satellite, (4) gives $e^{iq\Lambda/2}=e^{i\pi m'}=(-1)^{m'}$.

### The extinction

Now let $d_A=d_B=d$ and $N_A=N_B=N$. Equal plane number and equal thickness are then the same condition. The period is $\Lambda=2Nd$, and (4) with (5) gives

$$\frac{qNd}{2}=\frac{\pi m'}{2},\qquad \frac{qd}{2}=\frac{\pi m'}{2N}=\pi l+\frac{\pi m}{2N}. \tag{9}$$

Both layers have the same phase sum, so (8) becomes

$$F_m=\left[f_A+(-1)^m f_B\right]\frac{\sin(\pi m'/2)}{\sin(\pi l+\pi m/2N)}. \tag{10}$$

For even $m$ the integer $m'$ is even and $\sin(\pi m'/2)=0$. The denominator vanishes as well if $m$ is a multiple of $2N$, which includes $m=0$; these are the main peaks. At every other even order $F_m=0$. For odd $m$ the numerator has modulus one. Thus

$$|F_m|=\begin{cases}
N|f_A+f_B|, & m \text{ a multiple of } 2N,\\[2pt]
0, & m \text{ any other even integer},\\[2pt]
\dfrac{|f_A-f_B|}{|\sin(\pi m/2N)|}, & m\ \text{odd}.
\end{cases} \tag{11}$$

The even satellites don't vanish because A cancels B. The bracket in (10) is $f_A+f_B$ for even orders, which is large in the example. They vanish because each layer cancels itself: across a layer the phase advances by $qNd=\pi m'$, a whole number of turns when $m'$ is even, and the $N$ plane amplitudes are spread evenly around the circle. The result therefore holds for any $f_A$ and $f_B$. Direct sums over planes with $f_A=43+2i$, $f_B=30-i$ and $l=2$, for $N=7$ and $N=20$, gave less than $10^{-8}$ at every even order between the main peaks.

For $|m|\ll N$ the sine may be replaced by its argument, and the odd amplitudes become $2N|f_A-f_B|/(\pi|m|)$. These are the harmonics of a square wave whose two halves are equally long.

In the example, rough amplitudes of 21, 8 and 22 electrons are used for Ga, Al and As. With equal spacing the As terms in $f_A-f_B$ cancel, leaving $21-8=13$ electrons, and

$$|F_{\pm1}|=\frac{13}{\sin(\pi/40)}=165.7,\qquad |F_{\pm3}|=\frac{13}{\sin(3\pi/40)}=55.7. \tag{12}$$

At the main peak the cosine in (2) is one, so $|F_0|=20(43+30)=1460$ electrons.

### Why no weak peak remains in a finite stack

A finite stack scatters between the satellite positions too, so a zero of $F$ at one value of $q$ doesn't by itself settle whether a peak lies close by. For equal spacing, $q\Lambda/2=qNd$. Combining (3) with (8) gives

$$|\mathcal A_M|^2=\left|f_A+f_Be^{iqNd}\right|^2
\frac{\sin^2(qNd/2)}{\sin^2(qd/2)}\,
\frac{\sin^2(MqNd)}{\sin^2(qNd)}. \tag{13}$$

Write $\sin(qNd)=2\sin(qNd/2)\cos(qNd/2)$. The factor $\sin^2(qNd/2)$ cancels:

$$|\mathcal A_M|^2=\left|f_A+f_Be^{iqNd}\right|^2
\frac{\sin^2(MqNd)}{4\sin^2(qd/2)\cos^2(qNd/2)}. \tag{14}$$

At an odd order $\cos(qNd/2)=0$. The quotient $\sin^2(MqNd)/\cos^2(qNd/2)$ then tends to $4M^2$, and a satellite of height $M^2|F_m|^2$ results. Near an even order other than a main peak, neither factor in the denominator vanishes. The numerator is at most one however large $M$ is, so the intensity stays bounded. What remains there are thickness fringes of the whole stack.

This was tested by direct summation with $f_A=43$, $f_B=30$, $N=20$ and $l=1$, in a window of $\pm0.5/\Lambda$ in $q$. When $M$ rose from 20 to 80, the largest intensity near $m=1$ grew by a factor of 15.99, close to $4^2$. Near $m=2$ the factor was 0.99.

### What imperfect interfaces do

Abrupt interfaces are sufficient for the extinction but not necessary. Keep the spacing equal, and let mixing replace each plane amplitude by a weighted mean of its neighbours, $\tilde f_j=\sum_s w_sf_{j-s}$, with the same weights $w_s$ throughout the periodic structure. A shift by $s$ planes multiplies the amplitude of a period by $e^{iqsd}$. Planes carried across the end of the period cause no error, because $e^{iq\Lambda}=1$ at a satellite. Hence

$$\tilde F_m=F_m\sum_s w_se^{iqsd}. \tag{15}$$

A zero of $F_m$ remains a zero, even if the weights are lopsided, as they would be if one element were carried forward during growth.

The argument fails when the two interfaces differ. Suppose that at one interface a quarter of the last A plane is exchanged with the first B plane, while the other interface stays abrupt. The two amplitudes change by $-(f_A-f_B)/4$ and $+(f_A-f_B)/4$. These changes sit one spacing apart, so at an even order the amplitude becomes

$$|F_m|=\frac{|f_A-f_B|}{4}\left|e^{iqd}-1\right|=\frac{|f_A-f_B|}{2}\left|\sin\frac{\pi m}{2N}\right|. \tag{16}$$

For a difference of 13 electrons, $N=20$ and $m=2$, this is $6.5\sin(\pi/20)\approx1.0$ electron. Equal spacing thus protects the zeros when one set of weights describes the mixing throughout the period, and not when the two interfaces differ in this sense.

Interfaces that are mirror images of each other don't always meet the condition. Suppose that a quarter of each outermost A plane is replaced by B, and that the displaced A is shared equally between the next two B planes. With the same numbers, the second satellite then has an amplitude of 0.31 electrons. Interdiffusion whose rate depends on composition can produce such lopsided profiles.

## Unequal spacing: how the even satellites return

The symbols are as before. A period $\Lambda=t_A+t_B$ holds a layer A, with spacing $d_A$, plane amplitude $f_A$ and thickness $t_A$, and a layer B with the corresponding quantities. Satellites lie at $q=2\pi m'/\Lambda$, with $m'=2Nl+m$ when each layer has $N$ planes; $l$ labels the main reflection and $m$ the satellite order. The amplitude of a period is (8), in which $e^{iq\Lambda/2}=(-1)^{m'}$ at a satellite. With equal spacing, each layer sum vanishes at even $m$ because the phase across the layer is a whole number of turns.

### The phase left over in each layer

Keep $N$ planes in each layer and let the spacings differ. Define

$$\eta=\frac{d_A-d_B}{d_A+d_B},\qquad d_A=\frac{\Lambda}{2N}(1+\eta),\qquad d_B=\frac{\Lambda}{2N}(1-\eta). \tag{17}$$

The last two relations follow from $\Lambda=N(d_A+d_B)$. At a satellite,

$$\frac{qt_A}{2}=\frac12\,\frac{2\pi m'}{\Lambda}\,\frac{\Lambda}{2}(1+\eta)=\frac{\pi m'}{2}+\varphi,\qquad
\frac{qt_B}{2}=\frac{\pi m'}{2}-\varphi, \tag{18}$$

$$\varphi=\frac{\pi m'\eta}{2}=\frac{q(t_A-t_B)}{4}. \tag{19}$$

The second form of $\varphi$ uses $\eta=(t_A-t_B)/\Lambda$. It shows what restores the even orders: at equal plane number, unequal spacing makes the layers unequally thick. One layer then spans slightly more than $m'/2$ turns of phase and the other slightly less, so neither sum closes.

Dividing (18) by $N$ gives the half-phase per plane:

$$\frac{qd_A}{2}=\pi l+\frac{\pi m/2+\varphi}{N},\qquad
\frac{qd_B}{2}=\pi l+\frac{\pi m/2-\varphi}{N}. \tag{20}$$

The sine of each angle in (20) has a common factor $(-1)^l$. For even $m$,

$$\sin\left(\frac{\pi m'}{2}\pm\varphi\right)=\pm(-1)^{m'/2}\sin\varphi,$$

and B enters (8) with the sign $+1$. For odd $m$,

$$\sin\left(\frac{\pi m'}{2}\pm\varphi\right)=(-1)^{(m'-1)/2}\cos\varphi,$$

and B enters with the sign $-1$. Either way B acquires a minus sign relative to A. Apart from an overall sign,

$$F_m=\left[\frac{f_A}{\sin\frac{\pi m/2+\varphi}{N}}-\frac{f_B}{\sin\frac{\pi m/2-\varphi}{N}}\right]\times
\begin{cases}\sin\varphi,& m\ \text{even},\\ \cos\varphi,& m\ \text{odd}.\end{cases} \tag{21}$$

Where a denominator vanishes, the limit is taken. Equation (21) was tested against direct sums for $N=7$, 12 and 20, $l=0$, 1 and 2, orders from $-5$ to 5 and $\eta=-0.0031$, 0.0017 and 0.013, with $f_A=43+2i$ and $f_B=30-i$. The direct beam, $l=m=0$, was left out. The differences were below $10^{-8}(1+|F_m|)$.

For $m=0$ the two terms add, and $|F_0|=|f_A+f_B|\,|\sin\varphi/\sin(\varphi/N)|$. A small $\varphi$ lowers the main peak only at second order. In the example it falls from 1460 to 1454 electrons.

### Small differences in spacing

Let $\beta=\pi m/2N$ and $\epsilon=\varphi/N$. To first order in $\epsilon$,

$$\frac{1}{\sin(\beta\pm\epsilon)}\approx\frac{1}{\sin\beta}\mp\epsilon\frac{\cos\beta}{\sin^2\beta}. \tag{22}$$

Inserting this in (21) and using $\sin\varphi\approx\varphi$ gives, for even $m$ between the main peaks,

$$F_m\approx\varphi\left[\frac{f_A-f_B}{\sin\beta}-\frac{\varphi\,(f_A+f_B)\cos\beta}{N\sin^2\beta}\right]. \tag{23}$$

This requires $|\varphi|\ll1$ and $|\varphi|/N\ll|\sin\beta|$. The first term needs a difference in scattering amplitude. The second is present even when the planes scatter equally: a pure modulation of spacing also produces even satellites, but at the next order. At fixed order and fixed amplitudes, the intensity at small $\eta$ grows as $\eta^2$ when $f_A\ne f_B$ and as $\eta^4$ when $f_A=f_B$. The order $|m|=N$, if $N$ is even, is an exception for equal amplitudes: there $\cos\beta=0$, the two sines in (21) are equal, and the satellite stays absent.

Direct sums with $N=20$, $l=2$ and $m=2$ show both laws. When $\eta$ was doubled from $2\times10^{-5}$, the amplitude rose by a factor of 1.991 for $f_A=43$, $f_B=30$, and by 4.000 for $f_A=f_B=36$. The first factor lies just below 2 because, for positive $\eta$, the second term of (23) opposes the first.

The phase depends on the reflection as well as on the spacing. For given $\eta$, $\varphi$ is proportional to $m'$. With $N=20$, the order $m=2$ has $m'=82$ beside the main reflection $l=2$ but $m'=2$ beside the direct beam. The phase is 41 times smaller in the second case, so low-angle satellites respond much less to a difference in spacing at equal plane number.

### The GaAs/AlAs numbers

The example has $d_A=0.2827$ nm for GaAs and $d_B=0.2834$ nm for AlAs, with $N=20$ and $M=60$. The period is $20(0.2827+0.2834)=11.322$ nm, and the stack is 679 nm thick. The layers differ in thickness by

$$t_A-t_B=20(0.2827-0.2834)=-0.014\ \text{nm},\qquad \eta=-\frac{0.0007}{0.5661}=-0.001237. \tag{24}$$

At $m=+2$, $\varphi=41\pi\eta=-0.1593$. The amplitudes from (2) are $f_A=42.756$ and $f_B=29.701$ electrons. With $\sin(\pi/20)=0.1564$ and $\cos(\pi/20)=0.9877$, (23) gives

$$|F_{+2}|\approx0.1593\left[\frac{13.055}{0.1564}+\frac{0.1593\times72.457\times0.9877}{20\times0.1564^2}\right]
\approx0.1593\,(83.5+23.3)\approx17.0. \tag{25}$$

At $m=-2$, $\varphi=39\pi\eta=-0.1515$, and $\sin\beta$ changes sign while $\sin^2\beta$ does not. The two terms now oppose each other:

$$|F_{-2}|\approx0.1515\,(82.8-22.2)\approx9.2. \tag{26}$$

The full expression (21) gives 16.97 and 9.17 electrons. The inequality of the two sides is thus interference between the modulation of scattering amplitude and the modulation of spacing. The high-angle side wins here because the stronger scatterer has the smaller spacing, which makes $(f_A-f_B)\varphi$ negative.

The same bracket acts on the odd orders, so the first satellites become unequal too: 258 electrons at $+1$ and 75 at $-1$, in place of 166 at both. An atom-by-atom sum over one period, with whole As planes on the slab boundaries, agreed with (21) at all orders from $-3$ to 3 to within $10^{-7}(1+|F_m|)$ electrons.

Relative to the main peak, the intensity at $+2$ is $(16.97/1454.12)^2=1.36\times10^{-4}$, and at $-2$ it is $4.0\times10^{-5}$. These ratios leave out Lorentz, polarization and thermal factors. The two satellites lie at $2\theta\approx67.8^\circ$ and $64.1^\circ$ for a wavelength of 0.154 nm, with the main peak at $65.9^\circ$.

### When an even satellite vanishes again

Unequal spacing doesn't guarantee that every even satellite is present. The bracket in (21) is zero when

$$\frac{f_A}{f_B}=\frac{\sin[(\pi m/2+\varphi)/N]}{\sin[(\pi m/2-\varphi)/N]}. \tag{27}$$

This can remove a satellite on one side of the main peak and leave its partner. For $N=20$, $l=2$ and $\eta=-0.00124$, the condition at $m=-2$ is $f_A/f_B\approx1.10$. A direct sum with that ratio and $f_B=30$ gave less than $10^{-8}$ at $-2$ and more than 1 at $+2$.

The factor $\sin\varphi$ also vanishes when $\varphi$ is a nonzero multiple of $\pi$. Each layer then again spans a whole number of turns, and the even order is absent unless it falls on the Bragg position of one of the layers. For $N=20$ and $l=2$, $\eta=2/84$ gives $\varphi=\pi$ at $m=4$, and the amplitude is zero. With $\eta=2/82$, $\varphi=\pi$ occurs at $m=2$, but there the B denominator vanishes too, and the limit is $|F_2|=Nf_B$.

### Equal thickness is a different condition

For unequal spacings, equal thickness requires different plane numbers, $N_Ad_A=N_Bd_B$. Then $t_A=t_B=\Lambda/2$, and both numerators in (8) are $\sin(\pi m'/2)$. Every even $m'$ is absent, except at a layer's own Bragg position. Unequal spacing alone therefore doesn't restore these orders; within this model with uniform layers, a thickness difference is needed.

Direct sums with 21 planes of amplitude 43 and 20 planes of amplitude 30, in layers of equal thickness, confirmed this for even $m'$ from 2 to 140. The amplitude was zero except where $m'/2$ was a multiple of 21 or 20, where it was $21\times43$ or $20\times30$.

The parity in this statement is that of $m'$. The mean crystal now has its main reflections at $m'=(N_A+N_B)l$. If this number is odd, even $m'$ corresponds to odd order counted from the main peak.

### A one-plane growth error

For any plane numbers, $t_A=[\Lambda+(t_A-t_B)]/2$, so (18) still holds with $\varphi=q(t_A-t_B)/4$. Suppose a period has $N+1$ planes of A and $N-1$ of B. The thickness difference rises by $d_A+d_B=\Lambda_0/N$, where $\Lambda_0$ is the intended period. Neglecting the slight change of period, the phase rises by

$$\Delta\varphi\approx\frac{1}{4}\,\frac{2\pi m'}{\Lambda_0}\,\frac{\Lambda_0}{N}=\frac{\pi m'}{2N}=\pi l+\frac{\pi m}{2N}. \tag{28}$$

The term $\pi l$ doesn't affect $|\sin\varphi|$. What matters is $\pi m/2N$, which is $\pm0.157$ at $m=\pm2$ and has opposite signs on the two sides of the main peak. The phase due to spacing has the same sign on both sides.

With 21 GaAs and 19 AlAs planes, the effective phase at $+2$ is therefore $-0.159+0.157\approx-0.002$, and the satellite almost disappears: its amplitude is 0.19 electrons. At $-2$ the phases add to about $-0.309$, and the amplitude is 18.5. With 19 GaAs and 21 AlAs planes the roles are exchanged: 33.4 electrons at $+2$ and 0.36 at $-2$.

The near-cancellation is particular to these parameters. It occurs because the spacing phase, about $\pi Nl|\eta|$, is close to $\pi/N$; here $N^2l|\eta|\approx0.99$. One even satellite, taken alone, can't separate a difference in spacing from an error in layer thickness. Comparing the two sides can help, provided the scattering amplitudes and the interface profiles are known.

### The model beside a real superlattice

Short-period GaAs/AlAs superlattices with layers a few nanometres thick are grown on GaAs, and the parameters here are meant as rough typical values for that case. The spacings assume AlAs layers fully strained to the substrate. If each layer relaxed to its own lattice constant, the spacing difference would be roughly halved; for exactly half the difference, (23) gives about 7.6 electrons at $+2$ in place of 17.0. If the superlattice relaxed as a whole against the substrate, with its layers still matched to one another, the difference would hardly change. Of the assumptions examined here, the exact equality of plane numbers affects the second satellite most. An error of one plane, present in every period, moves the same amplitude to 0.19 or 33.4 electrons, so the second satellite can't be read as a measure of spacing unless the layer thicknesses are known to much better than one plane.

The other effects, as estimated below, matter less at $+2$; the substrate has the largest upper bound:

- **Interface mixing.** Averaging the composition over three planes with weights $\frac14,\frac12,\frac14$ lowers the amplitudes at $-2$ and $+2$ to 8.95 and 16.57 electrons. At equal spacing the factor in (15) would be $\cos^2(\pi/20)=0.976$, which accounts for the reduction.
- **Substrate.** The tail of the GaAs substrate reflection has an amplitude 0.141 times that of the satellite at $+2$, and 0.237 times at $-2$. For an arbitrary relative phase, interference could change the intensity by up to about 30 per cent at $+2$ and 53 per cent at $-2$. These are upper bounds. For a stack grown directly on GaAs the two amplitudes are nearly a quarter turn apart at the exact satellite position, and the change at that point is much smaller. The maximum of the measured peak lies slightly to one side of it and can change more.
- **Multiple reflection.** A plane-by-plane recursion for the free-standing stack, without refraction or absorption, lowers the main-peak reflectivity from the kinematic 0.190 to 0.168. At $+2$ both calculations give $2.458\times10^{-5}$.
- **Refraction.** A material of refractive index $1-\delta$ changes the normal wave vector by the fraction $-\delta/\sin^2\theta$. The difference between the two materials is 0.6 per cent of the spacing contrast.
- **Absorption.** For a rough absorption length of 30 µm, the two-way transmission through the whole stack is 0.92.

The numerical output lists the values for all seven orders.

## Computed values

```
planes per layer N = 20, periods M = 60, main index l = 2
spacing GaAs = 0.2827 nm, AlAs = 0.2834 nm (rough)
amplitudes Ga, Al, As = 21, 8, 22 electrons (rough)
wavelength = 0.154 nm (rough)
period = 11.322 nm, stack thickness = 679.3 nm
thickness difference tA-tB = -0.0140 nm
eta = -0.001237
order, 2theta (deg), phi (rad), |F| equal d, |F| actual d, I/I0 actual
-3  63.158  -0.1496  55.69  45.31  9.711e-04
-2  64.075  -0.1515  0.00  9.17  3.976e-05
-1  64.996  -0.1534  165.69  74.65  2.636e-03
+0  65.923  -0.1554  1460.00  1454.12  1.000e+00
+1  66.854  -0.1573  165.69  258.25  3.154e-02
+2  67.790  -0.1593  0.00  16.97  1.362e-04
+3  68.732  -0.1612  55.69  65.58  2.034e-03
order -2: fA = 42.702, fB = 29.755 electrons, two-term |F| = 9.18
order +2: fA = 42.756, fB = 29.701 electrons, two-term |F| = 17.00
I(+2)/I(+1) = 0.00432, I(-2)/I(-1) = 0.01509
peak growth, M 20 to 80: odd 15.99, even 0.99
amplitude ratio on doubling eta: contrast 1.991, no contrast 4.000
neglected effects, |F| in electrons at orders -2 and +2:
  mixing over three planes: 8.95, 16.57
  21 GaAs + 19 AlAs planes: 18.46, 0.19
  19 GaAs + 21 AlAs planes: 0.36, 33.35
substrate tail / satellite amplitude: 0.237, 0.141
main-peak reflectivity: kinematic 0.1896, recursion 0.1679
order +2 reflectivity: kinematic 2.458e-05, recursion 2.458e-05
refraction contrast / spacing contrast = 0.0058
absorption length = 30 um (rough)
two-way transmission through whole stack = 0.920
```
